\section*{Statistical Area Ratio of Spin-Orbit Doublets in Core-Level Photoemission}

\section{Two thicknesses from one pair of spectra}

A silicon wafer carries a thin oxide. The substrate 2p$_{3/2}$ line has an area of 10000 counts, and the whole 2p signal of the oxide has 9000 counts. Putting these two areas straight into the usual attenuation formula gives a film of 1.99 nm. Completing the substrate signal with its 2p$_{1/2}$ partner gives 1.46 nm. The first value is 36\% above the second, although both come from the same counts.

The correction needs the area of a line that overlaps its stronger neighbour. That area follows from angular momentum. For a filled subshell with orbital quantum number $l\ge1$, photoemission leaves a hole with total angular momentum $j_+=l+\tfrac12$ or $j_-=l-\tfrac12$, and under the conditions below
\begin{equation}
\frac{I_{j_+}}{I_{j_-}}=\frac{2j_++1}{2j_-+1}=\frac{l+1}{l}.
\label{ratio}
\end{equation}
Here $I$ is a background-free line area, summed over the spin of the emitted electron. For a p level the ratio is 2, so 10000 counts in 2p$_{3/2}$ imply 5000 in 2p$_{1/2}$.

\section{Levels and their degeneracies}

Angular momenta are measured in units of $\hbar$. Let $\mathbf L$ be the orbital angular momentum and $\mathbf S=\boldsymbol\sigma/2$ the spin, where $\boldsymbol\sigma$ are the Pauli matrices. The subshell has $2l+1$ orbital states and two spin states, hence $2(2l+1)$ states in all. Spin-orbit coupling acts through
\begin{equation}
X=2\mathbf L\cdot\mathbf S=\mathbf L\cdot\boldsymbol\sigma .
\end{equation}
To find its eigenvalues, square it. With $\sigma_a\sigma_b=\delta_{ab}+i\epsilon_{abc}\sigma_c$ and summation over repeated indices,
\begin{align}
X^2&=L_aL_b\,\sigma_a\sigma_b
=L^2+i\epsilon_{abc}L_aL_b\sigma_c\nonumber\\
&=L^2+i(\mathbf L\times\mathbf L)\cdot\boldsymbol\sigma
=L^2-X .
\end{align}
The last step uses the commutation rule in the form $\mathbf L\times\mathbf L=i\mathbf L$, so that $i\cdot i=-1$ supplies the minus sign. Since $L^2=l(l+1)$ within the subshell,
\begin{equation}
X^2+X-l(l+1)=(X-l)(X+l+1)=0 .
\label{quadratic}
\end{equation}
The possible eigenvalues are therefore $l$ and $-(l+1)$. The total angular momentum $\mathbf J=\mathbf L+\mathbf S$ obeys
\begin{equation}
J^2=L^2+S^2+2\mathbf L\cdot\mathbf S=l(l+1)+\tfrac34+X .
\end{equation}
Inserting the two eigenvalues gives
\begin{align}
X=l:\quad J^2&=l^2+2l+\tfrac34=(l+\tfrac12)(l+\tfrac32),\\
X=-(l+1):\quad J^2&=l^2-\tfrac14=(l-\tfrac12)(l+\tfrac12).
\end{align}
Comparison with $J^2=j(j+1)$ identifies them as $j_+$ and $j_-$.

Let $n_+$ and $n_-$ be the numbers of states in these levels. The trace of $X$ over all states vanishes, because it is a sum of products $\mathrm{Tr}(L_a)\,\mathrm{Tr}(\sigma_a)$ and each Pauli matrix is traceless. The trace is also the sum of eigenvalues, so
\begin{equation}
n_+l-n_-(l+1)=0,\qquad n_++n_-=2(2l+1).
\end{equation}
The first equation says $n_+=\kappa(l+1)$ and $n_-=\kappa l$ with a common factor $\kappa$. The second then gives $\kappa(2l+1)=2(2l+1)$, hence $\kappa=2$ and
\begin{equation}
n_+=2l+2=2j_++1,\qquad n_-=2l=2j_-+1 .
\end{equation}
For $l=0$ the number $n_-$ is zero: an s level gives one line, and equation \eqref{ratio} does not apply.

The order of the lines follows from the energy. If the coupling energy is $\zeta\,\mathbf L\cdot\mathbf S=\zeta X/2$ with $\zeta>0$, the electron levels are shifted by $+\zeta l/2$ for $j_+$ and $-\zeta(l+1)/2$ for $j_-$. The $j_-$ electrons are bound more strongly, by $\zeta(2l+1)/2$. The stronger line, $j_+$, thus lies at lower binding energy and higher kinetic energy.

\section{From degeneracies to intensities}

The count alone does not settle the intensities. States of one level can emit with different probabilities into a given direction, so it must be shown that their sum is proportional to their number.

The assumptions enter here. The other electrons form a closed shell and act as spectators, so a line is labelled by the $j$ of its hole. Both levels have the same radial function. The light acts on position and not on spin, and spin-orbit coupling of the outgoing electron is neglected. The matrix elements are taken at one common kinetic energy. The analyser accepts both spins equally.

Holes with different projection $m$ of $\mathbf J$ are distinct, orthogonal final states of the ion, so their probabilities add. The same holds for the two spins $s$ of the emitted electron. For light polarization $\boldsymbol\varepsilon$ and outgoing orbital state $|\mathbf k\rangle$,
\begin{equation}
I_j=C\sum_m\sum_s\left|\langle\mathbf k,s|\boldsymbol\varepsilon\cdot\mathbf r|l j m\rangle\right|^2 ,
\label{golden}
\end{equation}
where $C$ collects the flux and the detection factors common to both lines. Define the orbital amplitudes $a_\mu=\langle\mathbf k|\boldsymbol\varepsilon\cdot\mathbf r|l\mu\rangle$, with $\mu$ the projection of $\mathbf L$, and the orbital vector
\begin{equation}
|\alpha\rangle=\sum_\mu a_\mu^*|l\mu\rangle,
\qquad \langle\alpha|l\mu\rangle=a_\mu .
\end{equation}
Because the light leaves the spin alone, the amplitude in equation \eqref{golden} is $\langle\alpha,s|ljm\rangle$. With the projector $P_j=\sum_m|ljm\rangle\langle ljm|$,
\begin{equation}
I_j=C\sum_s\langle\alpha,s|P_j|\alpha,s\rangle
=C\,\langle\alpha|\,\mathrm{Tr}_s P_j\,|\alpha\rangle ,
\label{trace}
\end{equation}
where $\mathrm{Tr}_s$ is the trace over spin, which leaves an operator on the orbital states.

The two eigenvalues of $X$ fix the projectors:
\begin{equation}
P_+=\frac{l+1+X}{2l+1},\qquad P_-=\frac{l-X}{2l+1}.
\end{equation}
Indeed $P_+$ equals 1 for $X=l$ and 0 for $X=-(l+1)$, and $P_-$ does the reverse. Under the spin trace the number 1 becomes 2, while $X=L_a\sigma_a$ becomes $L_a\,\mathrm{Tr}\,\sigma_a=0$. Hence
\begin{equation}
\mathrm{Tr}_sP_+=\frac{2(l+1)}{2l+1},\qquad
\mathrm{Tr}_sP_-=\frac{2l}{2l+1},
\end{equation}
both multiplied by the orbital identity. In both cases the numerator is $2j+1$. Equation \eqref{trace} becomes
\begin{equation}
I_j=C\,\frac{2j+1}{2l+1}\sum_\mu|a_\mu|^2 .
\label{intensity}
\end{equation}
The sum depends on polarization, direction and scattering of the outgoing wave, but not on $j$. It cancels in the ratio and leaves equation \eqref{ratio}.

No average over directions was needed. Within the assumptions, diffraction of the photoelectron in a crystal may change both areas strongly and still leave their ratio alone, because it enters through $a_\mu$. As a test, dipole amplitudes were found by angular quadrature and summed over the eigenvectors of $J^2$, for five random polarizations and directions in each subshell. The ratios were 2.0000, 1.5000 and 1.3333 for p, d and f levels. For large $l$ the ratio $1+1/l$ tends to one.

\section{What changes when spin is selected}

The spin sum is essential. Choose a $z$ axis and detect spin up alone. The components $\sigma_x$ and $\sigma_y$ have no diagonal element in this state, and $\sigma_z$ gives $+1$, so $X$ contributes $\langle\alpha|L_z|\alpha\rangle$. Let $\Lambda_z=\langle\alpha|L_z|\alpha\rangle/\langle\alpha|\alpha\rangle$. Then
\begin{equation}
\left.\frac{I_{j_+}}{I_{j_-}}\right|_{\uparrow}
=\frac{l+1+\Lambda_z}{l-\Lambda_z},\qquad
\left.\frac{I_{j_+}}{I_{j_-}}\right|_{\downarrow}
=\frac{l+1-\Lambda_z}{l+\Lambda_z}.
\label{spin}
\end{equation}
Adding the numerators and the denominators separately restores $(l+1)/l$.

A p level under circularly polarized light gives an example. The beam and spin axis are along $z$, emission is at $60^\circ$ to the beam, and the s and d channels are given the model amplitudes 0.4 and $e^{0.7i}$. The computed ratios are 4.256 for spin up and 1.099 for spin down. The first value in equation \eqref{spin} gives $\Lambda_z=(4.256-2)/(4.256+1)=0.429$. The second expression then predicts $1.571/1.429=1.099$, as found. A spin-selective detector therefore must not be used with a fixed ratio of 2 unless $\Lambda_z$ is negligible.

\section{Using the ratio in a fit}

If only the stronger component is measured, the area of the complete doublet is
\begin{equation}
I_{\rm tot}=I_{j_+}\left(1+\frac{l}{l+1}\right)
=\frac{2l+1}{l+1}\,I_{j_+}.
\label{total}
\end{equation}
The factor is $3/2$ for p, $5/3$ for d and $7/4$ for f levels. A sensitivity factor must refer to the same choice: one for the whole doublet belongs with $I_{\rm tot}$, one for the single line with $I_{j_+}$.

The constraint applies to areas. Suppose both lines are Gaussians of equal full width at half maximum $w$, separated by $\Delta$. At the centre of one line the other is reduced by
\begin{equation}
g=\exp\!\left(-4\ln2\,\frac{\Delta^2}{w^2}\right).
\end{equation}
For area weights 2 and 1 the signal is proportional to $2+g$ at the stronger centre and $1+2g$ at the weaker, so the height ratio is
\begin{equation}
h=\frac{2+g}{1+2g}.
\end{equation}
It tends to 2 for $w\ll\Delta$ and to 1 for $w\gg\Delta$. With the computed silicon splitting of 0.639 eV and $w=0.8$ eV, $g=0.17$ and $h=1.62$. These are the heights at the known line centres. Constraining them to 2:1 would impose the wrong areas.

Unequal widths matter even without overlap. The area of a Gaussian is proportional to height times width, so the separated height ratio is $[(l+1)/l](w_-/w_+)$. If the $j_-$ hole has a shorter lifetime and a broader line, its peak is lower at unchanged area. A fit should then leave the widths independent and tie the areas.

\section{Oxide thickness}

Let the oxide fill depths $0<z<d$, with emission at angle $\theta$ from the surface normal. An electron from depth $z$ travels $z/\cos\theta$, so its chance of escape without loss is $e^{-z/\Lambda}$, where $\Lambda=\lambda\cos\theta$ and $\lambda$ is the effective attenuation length in the oxide. Oxide and substrate electrons have nearly equal kinetic energies and are given the same $\lambda$ there. If $I_{\rm ox}^\infty$ and $I_{\rm Si}^\infty$ are the signals of thick materials,
\begin{align}
I_{\rm ox}&=I_{\rm ox}^\infty\,\frac1\Lambda\int_0^d e^{-z/\Lambda}\,dz
=I_{\rm ox}^\infty\left(1-e^{-d/\Lambda}\right),\\
I_{\rm Si}&=I_{\rm Si}^\infty e^{-d/\Lambda}.
\end{align}
Divide the first by the second and write $r=I_{\rm ox}/I_{\rm Si}$ and $R_0=I_{\rm ox}^\infty/I_{\rm Si}^\infty$. Then $r=R_0(e^{d/\Lambda}-1)$, and
\begin{equation}
d=\Lambda\ln\left(1+\frac r{R_0}\right).
\label{thickness}
\end{equation}

The example takes $\lambda=3.5$ nm, $\theta=35^\circ$ and $R_0=0.90$, so $\Lambda=2.867$ nm. Equation \eqref{total} turns the 10000 counts of the substrate 2p$_{3/2}$ line into $1.5\times10000=15000$. With 9000 counts for the whole oxide doublet,
\begin{equation}
r=\frac{9000}{15000}=0.600,\qquad
d=2.867\,\ln\left(1+\frac{0.600}{0.90}\right)=1.465\ {\rm nm},
\end{equation}
or 14.65 angstrom. If the partner is left out, $r$ becomes 0.900 and the result is $2.867\ln2=1.987$ nm.

The error can be followed to thin and thick films. With $x=r/R_0$ for the complete areas, omitting the partner replaces $x$ by $3x/2$, and the thickness is too large by
\begin{equation}
\delta d=\Lambda\ln\frac{1+3x/2}{1+x}.
\end{equation}
For $x\ll1$ this is $\Lambda x/2\simeq d/2$, an error of 50\% of the true thickness. For $x\gg1$ it approaches $\Lambda\ln(3/2)=1.16$ nm, so the relative error falls as the film grows. In the example $x=2/3$ and $\delta d=2.867\ln1.2=0.52$ nm.

The error comes from unequal treatment. If the 2p$_{3/2}$ component alone is used for both oxide and substrate, the factor $3/2$ cancels in $r$, and equation \eqref{thickness} gives the correct thickness. This requires the same doublet ratio in both materials.

\section{How far a free atom departs from 2:1}

Three of the assumptions can be relaxed in a calculation: the common kinetic energy, the common radial function and the neglect of spin-orbit coupling in the outgoing wave. Their joint effect was sized for a free silicon atom in a spherical potential $V(r)$ from exchange-only local-density theory. In atomic units, with $c$ the speed of light, the added coupling is $\xi(r)\,\mathbf L\cdot\mathbf S$ with
\begin{equation}
\xi(r)=\frac{1}{2c^2r\,[1-V/(2c^2)]^2}\,\frac{dV}{dr}.
\end{equation}
Near a point nucleus the bracket weakens the growth of $\xi$ from $1/r^3$ to $1/r$. Since $\mathbf L\cdot\mathbf S=X/2$ is $\tfrac12$ for 2p$_{3/2}$ and $-1$ for 2p$_{1/2}$, first-order theory predicts a splitting $\tfrac32\langle\xi\rangle=0.637$ eV. Solving the two radial equations separately gives 0.639 eV.

At a fixed emission direction the outgoing s and d waves interfere. After integration over all emission directions the interference vanishes, and with separate radial functions the intensity is
\begin{equation}
I_j\propto\sum_{l'j'}W_{j,l'j'}\,R_{j,l'j'}^2 ,
\end{equation}
where $l'=0,2$ and $j'$ label the outgoing channel, $W$ is the angular strength summed over projections, and $R$ is the radial dipole integral. If $R$ depends on $l'$ alone, the sum of $W$ over $j'$ is proportional to $2j+1$ by the spin trace, and the ratio 2 returns.

The radial integrals can be checked by a commutator. For $H=p^2/2+V$, one has $[H,z]=-ip_z$ and $[H,p_z]=i\,\partial V/\partial z$, hence $[H,[H,z]]=\partial V/\partial z$. Between eigenstates separated by the photon energy $\omega$ this reads
\begin{equation}
\omega^2\langle f|z|i\rangle=\langle f|\partial V/\partial z|i\rangle .
\end{equation}
Without spin-orbit coupling, the two sides gave radial integrals with quotients of 0.9996 for the s channel and 1.0000 for the d channel.

At a photon energy of 1487 eV the two lines have slightly different kinetic energies. Changing these energies alone, with one 2p function for both levels and the dipole operator in its length form, gives an area ratio of 1.996. This small shift depends on the form chosen: one 2p function cannot match both transition energies, so the two sides of the commutator relation no longer agree exactly. It shows only that the energy difference by itself matters little. Adding separate 2p functions and spin-orbit coupling in the outgoing waves gives 1.96, which is 2.0\% below the statistical value. These last two changes were made together, so the calculation does not give their separate shares.

The atomic model omits correlation, relaxation around the hole, coupling of the hole to the open 3p shell of the free atom, the scalar relativistic terms and the solid. It sizes the departure and is not a reference value for correcting measurements.

\section{Error budget and the real wafer}

Small changes of the area ratio move the thickness by
\begin{equation}
\delta d\simeq\Lambda\,\frac{x}{1+x}\,\frac{\delta r}{r},
\end{equation}
obtained by differentiating equation \eqref{thickness}. For $x=2/3$ the prefactor is 1.15 nm. Each entry below changes one input and holds the others fixed.
\begin{itemize}
\item Replacing 2 by the atomic ratio, integrated over emission directions, when completing the substrate doublet: $-0.008$ nm.
\item Counting noise of the two areas, one standard deviation: 0.017 nm. Noise from background subtraction and from the fit is not included.
\item An attenuation length 10\% larger: $+0.15$ nm.
\item A substrate signal 10\% larger: $-0.11$ nm.
\end{itemize}
The splitting is 0.046\% of the kinetic energy. If the analyser response varies as a power $p$ of kinetic energy, it therefore changes the doublet ratio by about $0.046\,p$\%, which is negligible here for $p$ of order one.

The inputs are round values in the regime of a thin SiO$_2$ film on silicon measured near the Al K$\alpha$ line. The measured 2p splitting is roughly 0.6 eV, close to the model. The line width of 0.8 eV is on the broad side for crystalline silicon on a high-resolution instrument; a narrower line brings the height ratio closer to 2. A real wafer is a single crystal, and diffraction makes the substrate signal depend on the emission direction relative to the crystal axes. This causes an error if $R_0$ does not refer to the same orientation. A 10\% mismatch of the substrate signal would move the thickness by 0.11 to 0.12 nm, depending on its sign, far more than the departure from 2:1. Partly oxidized silicon at the interface adds further lines, whose assignment to film or substrate is a separate choice not covered by this estimate.

The ratio should not be imposed where its premises fail. In an atom with an open valence shell, the hole can couple to the valence moment; the lines are then levels of the coupled ion and need not carry a single $j$. A crystal field that splits the orbital states by an amount comparable with the spin-orbit splitting likewise mixes $j_+$ and $j_-$; a purely cubic field does not do this to a p level. Satellites take area from the main lines, and the main-line ratio survives this loss if both components lose the same fraction. The ratio can also depart strongly near a photon energy where a leading radial dipole integral passes through zero, because the two levels reach that zero at slightly different energies. For an isolated closed core whose splitting is small compared with the kinetic energy, measured well above threshold, away from such a minimum and without spin selection, a practical starting point is to tie the areas at $(l+1)/l$, allow for different widths, and treat film and substrate alike. The 2\% departure was found for silicon 2p at one photon energy; other levels, heavier atoms and other energies need their own estimate. Where a few percent matter, calculated cross sections for the two components should replace the statistical ratio. The numerical output below lists the values used.

\section*{Computed values}
\begin{verbatim}
Degeneracies and area ratios from summed dipole amplitudes
l=1: states 4 and 2, area ratio 2.0000
l=2: states 6 and 4, area ratio 1.5000
l=3: states 8 and 6, area ratio 1.3333
p level, circular light, 60 deg from beam, model amplitudes:
  ratio for spin up 4.256, spin down 1.099
Mg 2p eigenvalue: grid -45.21 eV, Gaussian -45.36 eV
Si 2p to l=0: length/acceleration 0.9996
Si 2p to l=2: length/acceleration 1.0000
Photon energy 1487 eV
Si 2p eigenvalue without splitting -94.07 eV
Model kinetic energy 1392.9 eV
Si 2p splitting 0.639 eV
  first-order splitting 0.637 eV
Area ratio, only kinetic energies differ 1.9963
Area ratio, full atomic model 1.9605
  deviation from 2: -1.97 %
Splitting/kinetic energy 0.046 %
Gaussian full width at half maximum 0.8 eV
Height ratio at the two line centres 1.619
Attenuation length 3.5 nm, angle 35 deg
Thick-material ratio R0 0.90
Si 2p3/2 area 10000 counts
Whole oxide 2p area 9000 counts
Completed substrate area 15000 counts
Oxide/substrate area ratio 0.600
Attenuation length times cosine 2.867 nm
Oxide thickness 1.465 nm = 14.65 angstrom
Thickness if 2p1/2 is left out 1.987 nm
  error 0.523 nm = 35.7 %
Thickness changes from neglected effects:
  atomic area ratio instead of 2: -0.0077 nm
  counting noise, one sigma: 0.0166 nm
  attenuation length 10 % larger: +0.146 nm
  substrate signal 10 % larger: -0.106 nm
\end{verbatim}
